# Keating's force constants and the shear modulus of silicon

## The problem

In the diamond structure every atom has four nearest neighbours. Let \(a\) be the cubic lattice constant, \(m\) the atomic mass and \(d=\sqrt3\,a/4\) the bond length. From an atom of sublattice A the bonds are \(\mathbf d_s=(a/4)(s_x,s_y,s_z)\), with the four sign triples

\[
1:(1,1,1),\quad 2:(1,-1,-1),\quad 3:(-1,1,-1),\quad 4:(-1,-1,1).
\]

From an atom of sublattice B they are \(-\mathbf d_s\). Keating's energy is

\[
E=\sum_i\Big[\frac{3\alpha}{16d^2}\sum_s(r_{is}^2-d^2)^2+\frac{3\beta}{8d^2}\sum_{s<t}\Big(\mathbf r_{is}\cdot\mathbf r_{it}+\frac{d^2}{3}\Big)^2\Big],
\]

where \(i\) runs over all atoms and \(\mathbf r_{is}\) points from atom \(i\) to its neighbour \(s\). Each bond is therefore counted from both ends. The \(\alpha\) term resists bond stretching. The \(\beta\) term resists bond bending and, to a small extent, stretching as well, because the scalar products also depend on the bond lengths. Forces of longer range are left out.

For silicon at room temperature take the rough values \(C_{11}=170\), \(C_{12}=64\), \(C_{44}=80\) GPa, \(a=0.54\) nm and \(m=28\) u. The rounding half-widths of the three elastic constants are 5, 0.5 and 0.5 GPa. Note that 1 GPa nm = 1 N/m.

## (a) Energy to second order

*Apply a small uniform strain \(\varepsilon\) and shift sublattice B relative to A by \(\mathbf u\). Find the energy per two-atom cell to second order.*

**Answer.** The bonds become \(\mathbf r_s=(1+\varepsilon)\mathbf d_s+\mathbf u\). To first order, the scalar products change by

\[
\Delta_{st}=2\,\mathbf d_s\cdot\varepsilon\,\mathbf d_t+(\mathbf d_s+\mathbf d_t)\cdot\mathbf u .
\]

Every bracket in \(E\) vanishes in the unstrained crystal, because \(\mathbf d_s\cdot\mathbf d_t=-a^2/16=-d^2/3\) for \(s\neq t\). The crystal is thus free of stress, and the first-order changes suffice for the second-order energy.

An atom of sublattice B sees the vectors \(-\mathbf r_s\), whose scalar products are the same, so the two atoms of a cell contribute equally. The prefactors double to \(3\alpha/8d^2\) and \(3\beta/4d^2\). With \(3/8d^2=2/a^2\),

\[
W=\frac{2}{a^2}\Big[\alpha\sum_s\Delta_{ss}^2+2\beta\sum_{s<t}\Delta_{st}^2\Big].
\]

The cell volume is \(a^3/4\).

## (b) The two force constants

*Find \(C_{11}\) and \(C_{12}\), invert the relations, and evaluate \(\alpha\) and \(\beta\) for silicon.*

**Answer.** Take \(\varepsilon_{xx}=e\) first. Then \(2\mathbf d_s\cdot\varepsilon\,\mathbf d_t=(ea^2/8)s_xt_x\).

Terms linear in \(\mathbf u\) cancel. In the bond sum they are proportional to \(\sum_s\mathbf d_s=0\). In the angle sum they are proportional to

\[
\sum_{s<t}s_xt_x(\mathbf d_s+\mathbf d_t)=\sum_s s_x\mathbf d_s\sum_{t\ne s}t_x=-\sum_s s_x^2\,\mathbf d_s=0,
\]

since \(\sum_t t_x=0\). The energy is lowest at \(\mathbf u=0\), and the same holds for strain along \(y\).

All four bond terms and all six angle terms now have magnitude \(ea^2/8\):

\[
W=\frac{2}{a^2}\,\frac{e^2a^4}{64}(4\alpha+12\beta)=\frac{e^2a^2}{8}(\alpha+3\beta).
\]

Division by \(a^3/4\) gives \(e^2(\alpha+3\beta)/2a\), which must equal \(C_{11}e^2/2\). Hence \(C_{11}=(\alpha+3\beta)/a\).

Next take \(\varepsilon_{xx}=\varepsilon_{yy}=e\). The bond terms are \(\Delta_{ss}=ea^2/4\). For the angles, \(s_xt_x+s_yt_y=-1-s_zt_z\), which is \(-2\) for two pairs and zero for four. Therefore

\[
W=\frac{2}{a^2}\,\frac{e^2a^4}{64}\big[4\cdot4\,\alpha+2\cdot2\cdot4\,\beta\big]=\frac{e^2a^2}{2}(\alpha+\beta).
\]

The energy density \(2e^2(\alpha+\beta)/a\) equals \((C_{11}+C_{12})e^2\), so \(C_{11}+C_{12}=2(\alpha+\beta)/a\). Subtracting \(C_{11}\) gives

\[
C_{12}=\frac{\alpha-\beta}{a}.
\]

The combinations \(C_{11}-C_{12}=4\beta/a\) and \(C_{11}+3C_{12}=4\alpha/a\) each contain one force constant, so

\[
\alpha=\frac a4(C_{11}+3C_{12}),\qquad \beta=\frac a4(C_{11}-C_{12}).
\]

For silicon,

\[
\alpha=\frac{0.54\times362}{4}=48.9\ \text{N/m},\qquad
\beta=\frac{0.54\times106}{4}=14.3\ \text{N/m},
\]

or about 305 and 89 eV/nm². The ratio \(\beta/\alpha=0.29\) is not itself the ratio of the stiffnesses, because the two terms of \(E\) have different prefactors. Stretching one bond at fixed angles meets the stiffness \(3\alpha+\beta/2=154\) N/m. At fixed bond lengths, each angle \(\theta\) that changes adds \(\tfrac12k(d\,\delta\theta)^2\) to the energy, with only \(k=2\beta/3=9.5\) N/m. No angle changes alone, because to first order the changes of the six angles at an atom sum to zero.

## (c) Shear with the sublattices clamped

*Apply the engineering shear \(\gamma=2\varepsilon_{xy}\) with \(\mathbf u=0\). What shear constant results?*

**Answer.** The sign triples obey \(s_xs_y=s_z\). Hence

\[
\Delta_{ss}=\frac{\gamma a^2}{8}s_z,\qquad
\Delta_{st}=\frac{\gamma a^2}{16}(s_xt_y+s_yt_x).
\]

The last bracket is \(-2\) for the pair (1,4), \(+2\) for (2,3), and zero for the other four pairs. So

\[
W=\frac{2}{a^2}\Big(\frac{\gamma a^2}{8}\Big)^2(4\alpha+4\beta)=\frac{\gamma^2a^2}{8}(\alpha+\beta).
\]

Dividing by \(a^3/4\) and equating to \(C_{44}^{0}\gamma^2/2\),

\[
C_{44}^{0}=\frac{\alpha+\beta}{a}=\frac{C_{11}+C_{12}}{2}=117\ \text{GPa}.
\]

This is 46 % above the 80 GPa given for silicon.

## (d) Internal relaxation

*Let the sublattices move at fixed \(\gamma\) until the energy is lowest. Find the shift and the true \(C_{44}\), and discuss small \(\beta\) and \(\beta=\alpha\).*

**Answer.** First find which component of \(\mathbf u\) couples to the shear. In the bond sum the cross term is proportional to \(\sum_s s_z\mathbf d_s\), which points along \(z\). In the angle sum only the pairs (1,4) and (2,3) carry shear, and their vectors \(\mathbf d_s+\mathbf d_t=(a/4)(0,0,\pm2)\) also point along \(z\). By cubic symmetry the terms quadratic in \(\mathbf u\) are proportional to \(u_x^2+u_y^2+u_z^2\), without cross terms. So \(u_x=u_y=0\) at the minimum.

Define \(p=\gamma a^2/8\) and \(q=au_z/2\). Then

\[
\Delta_{ss}=s_z(p+q),\qquad \Delta_{14}=-(p-q),\qquad \Delta_{23}=p-q,
\]

and the other four angle terms stay zero because \(s_z+t_z=0\) for them. The energy is

\[
W=\frac{8}{a^2}\big[\alpha(p+q)^2+\beta(p-q)^2\big].
\]

Setting \(\partial W/\partial q=0\) gives \(\alpha(p+q)=\beta(p-q)\), so

\[
q=-\zeta p,\qquad \zeta=\frac{\alpha-\beta}{\alpha+\beta},\qquad u_z=\frac{2q}{a}=-\zeta\,\frac{\gamma a}{4}.
\]

At the minimum \(p+q=2\beta p/(\alpha+\beta)\) and \(p-q=2\alpha p/(\alpha+\beta)\). The square bracket becomes

\[
\frac{4\alpha\beta^2+4\alpha^2\beta}{(\alpha+\beta)^2}\,p^2=\frac{4\alpha\beta}{\alpha+\beta}\,p^2 ,
\]

and therefore \(W=\gamma^2a^2\alpha\beta/[2(\alpha+\beta)]\). Division by \(a^3/4\) and comparison with \(C_{44}\gamma^2/2\) give

\[
C_{44}=\frac{4\alpha\beta}{a(\alpha+\beta)}=C_{44}^{0}(1-\zeta^2).
\]

With the results of (b), \(\zeta=2C_{12}/(C_{11}+C_{12})=128/234=0.547\). Relaxation multiplies the clamped constant by 0.701, and

\[
C_{44}=117\times0.701=82\ \text{GPa}.
\]

At a shear of 0.01 the sublattice shift is only \(-0.74\) pm, yet it removes 30 % of the stiffness.

As \(\beta\to0\) at fixed \(\alpha\), \(\zeta\to1\). The shift then cancels the bond stretching completely, since \(p+q\to0\), and \(C_{44}\approx4\beta/a\) vanishes. The other shear constant, \((C_{11}-C_{12})/2=2\beta/a\), vanishes too: without bond bending the lattice resists neither shear. At \(\beta=\alpha\) stretching and bending pull the sublattice equally in opposite directions. Then \(\zeta=0\), nothing relaxes, and \(C_{12}=0\).

## (e) A relation among the elastic constants

*Eliminate \(\alpha\) and \(\beta\). Test the relation with the silicon values and their rounding.*

**Answer.** Insert \(4\alpha/a=C_{11}+3C_{12}\), \(4\beta/a=C_{11}-C_{12}\) and \((\alpha+\beta)/a=(C_{11}+C_{12})/2\) into \(C_{44}\):

\[
C_{44}=\frac{(C_{11}-C_{12})(C_{11}+3C_{12})}{2(C_{11}+C_{12})}.
\]

Equivalently,

\[
R\equiv\frac{2C_{44}(C_{11}+C_{12})}{(C_{11}-C_{12})(C_{11}+3C_{12})}=1 .
\]

Three elastic constants depend on two force constants, so one relation must remain. For the silicon values,

\[
R=\frac{2\times80\times234}{106\times362}=0.976 .
\]

The deviation of 2.4 % must be compared with the rounding. \(R\) grows in proportion to \(C_{44}\), and

\[
\frac{\partial\ln R}{\partial C_{11}}=\frac1{C_{11}+C_{12}}-\frac1{C_{11}-C_{12}}-\frac1{C_{11}+3C_{12}}<0 .
\]

The derivative with respect to \(C_{12}\) has the sign of \(-C_{11}^2+6C_{11}C_{12}+3C_{12}^2\), which is positive throughout the rounding intervals. The extremes therefore lie at corners:

- (175, 63.5, 79.5) GPa gives \(R=0.931\).
- (165, 64.5, 80.5) GPa gives \(R=1.026\).

The value 1 lies inside, so these data are compatible with the relation but test it only to several per cent. Over the same intervals the relaxed prediction runs from 78.5 to 85.4 GPa, which includes the given constant. The clamped prediction runs from 114 to 120 GPa and is excluded.

## (f) The same constants in optical and short-wave vibrations

*Find the model's optical frequency at the zone centre and its transverse frequencies at \(\mathbf q=(2\pi/a)(1,0,0)\), the point X. Compare with rough measured values for silicon: 16 THz for the optical mode, and 4.5 THz for the transverse acoustic mode at X.*

**Answer.** At the zone centre the sublattices vibrate rigidly against each other. With \(\gamma=0\), part (d) gives \(W=2(\alpha+\beta)u_z^2\). The reduced mass is \(m/2\), so \(2(\alpha+\beta)=\tfrac12(m/2)\omega^2\), or

\[
m\omega^2=8(\alpha+\beta).
\]

The frequency \(\omega/2\pi\) is 16.6 THz, close to the measured value.

At X the phase between an A atom and its neighbour \(s\) is \(e^{i\pi s_x/2}=is_x\). Let the A atoms have amplitude \(\mathbf A\) and the B atoms \(-i\mathbf b\). The neighbour \(s\) of an A atom then moves relative to it by \(s_x\mathbf b-\mathbf A\). Seen from a B atom, the relative motion is \(i(\mathbf b-s_x\mathbf A)\). A half-turn about the \(x\) axis through an atom maps the crystal and \(\mathbf q\) onto themselves and reverses transverse displacements only, so these decouple from longitudinal ones. Take \(\mathbf A\) and \(\mathbf b\) in the \(yz\) plane.

With \(s_xs_y=s_z\) and \(s_xs_z=s_y\), the bond terms are

\[
\Delta_{ss}=\frac a2\big[s_z(b_y-A_z)+s_y(b_z-A_y)\big].
\]

Around an A atom the angle terms are \(\mp(a/2)(b_y+A_z)\) for the pairs (1,4) and (2,3), \(\mp(a/2)(b_z+A_y)\) for (1,3) and (2,4), and zero for the other two pairs. Around a B atom the two sets of pairs exchange roles, with the same magnitudes. Summing the squares with the prefactors \(2\alpha/a^2\) per bond and \(2\beta/a^2\) per angle,

\[
W=2\alpha\big[(b_y-A_z)^2+(b_z-A_y)^2\big]+2\beta\big[(b_y+A_z)^2+(b_z+A_y)^2\big].
\]

The matching kinetic term is \(\tfrac12m\omega^2(A_y^2+A_z^2+b_y^2+b_z^2)\); the factor ½ from averaging over the wave is common to both and has been dropped. For \(b_y=A_z\) the bonds keep their length, and \(8\beta A_z^2=m\omega^2A_z^2\). For \(b_y=-A_z\) the angle terms vanish. The transverse frequencies at X are thus

\[
m\omega^2=8\beta\ \text{(acoustic)},\qquad m\omega^2=8\alpha\ \text{(optical)},
\]

each twice, since \((b_z,A_y)\) behaves in the same way.

The acoustic frequency is 7.9 THz, about 1.8 times the measured one. To reach 4.5 THz, \(\beta\) would have to fall to about one third of its value, which would spoil \(C_{11}-C_{12}\). One bending constant cannot serve both, so agreement in (e) does not show that the forces in silicon are of Keating's form.

## (g) What the relation leaves out

*Estimate how far \(R\) moves (i) when springs of constant \(\kappa=1\) N/m join second neighbours and (ii) through lattice vibrations at 300 K.*

**Answer.** (i) Each atom has 12 second neighbours at distance \(\ell=a/\sqrt2\), in directions such as \((1,1,0)/\sqrt2\). They belong to its own sublattice, so the springs do not feel \(\mathbf u\), and their elastic constants simply add to the earlier ones.

Under \(\varepsilon_{xx}=e\), 8 of the 12 springs change length by \(\ell e/2\). With 8 atoms per \(a^3\) and each spring shared by two atoms, there are \(32/a^3\) such springs per volume. Their energy density is

\[
\frac{32}{a^3}\cdot\frac\kappa2\cdot\frac{a^2}{2}\cdot\frac{e^2}{4}=\frac{2\kappa e^2}{a},
\qquad\text{so}\qquad \delta C_{11}=\frac{4\kappa}{a}.
\]

Under shear, 4 of the 12 change length by \(\pm\ell\gamma/2\). This gives the density \(\kappa\gamma^2/a\) and \(\delta C_{44}=2\kappa/a\). The same springs supply the cross term between \(\varepsilon_{xx}\) and \(\varepsilon_{yy}\), so \(\delta C_{12}=2\kappa/a\).

For \(\kappa=1\) N/m the additions to \(C_{11}\), \(C_{12}\), \(C_{44}\) are 7.4, 3.7 and 3.7 GPa. Starting from the model's 170, 64 and 82 GPa, \(R\) becomes 1.006. The crystal is still cubic, so \(R=1\) is a property of the two-constant model and not of the symmetry.

(ii) The vibrational free energy is

\[
F=\sum k_BT\ln\big[2\sinh(\hbar\omega/2k_BT)\big],
\]

summed over all modes, zero-point motion included. The frequencies of the strained Keating crystal were computed numerically on a mesh of wave vectors. \(F\) was then differentiated twice by finite differences in the Lagrangian strain, at fixed \(a\) and with the sublattice shift of (d). The constants \(C_{11}\), \(C_{12}\), \(C_{44}\) change by \(-1.1\), \(-0.7\) and \(-0.01\) GPa. Refining the mesh from \(8^3\) to \(12^3\) points alters these by less than 0.001 GPa. Added to the model's constants, the shifts give \(R=1.005\). At fixed \(a\) the vibrations leave the crystal under a tension of 0.6 GPa, as large as the shifts themselves, so the individual shifts depend on how the constants are defined. The stress–strain coefficients differ from the Lagrangian derivatives by \(\pm0.6\) GPa; they change by \(-0.5\), \(-1.3\) and \(+0.6\) GPa and give \(R=1.004\). The stress can also be removed. If the model is allowed to relieve it, the lattice constant shrinks by 0.2 % and \(R\) becomes 1.004.

This second estimate shows a size only. It uses Keating's own anharmonicity, which was not fitted to silicon, and the room-temperature constants used to find \(\alpha\) and \(\beta\) already contain the real thermal effect. Both changes of \(R\) are well below the uncertainty from rounding found in (e). By the derivatives of \(\ln R\) in (e), errors of 0.1 % in each of the three constants can shift \(R\) by up to 0.3 %. The constants would thus have to be known to about one part in a thousand before effects of this size could be seen in \(R\).
